Dear colleague,

The gap of a random alloy Hg$_{1-x}$Cd$_x$Te can bend with composition for two reasons. The average crystal may change nonlinearly with $x$, and the cation level jumps from site to site. I derive here what the second reason contributes in a simple band model, and then compare its form with the extrinsic term of the dielectric model of Van Vechten and Bergstresser.

Let $x$ be the cadmium fraction, and let $E_g$ be the energy of the conduction-band bottom minus that of the valence-band top, with its sign. I define the bowing $b$ by
\begin{equation}
E_g(x)=(1-x)E_g(0)+xE_g(1)-b\,x(1-x),
\label{eq:bowing}
\end{equation}
so that a positive $b$ means a gap below the straight line between the two compounds. The dielectric model writes $b=b_i+b_e$, where $b_i$ belongs to the virtual crystal and
\begin{equation}
b_e=\frac{C^2}{A}.
\label{eq:vvb}
\end{equation}
Here $C$ is an energy that measures the electronegativity difference of the exchanged atoms, and $A$ is an energy of the bandwidth type.

\textbf{The model.} I take one conduction orbital, of cation $s$ type, and one valence orbital on each of $N$ cation sites, with periodic boundary conditions and $N\to\infty$ at the end. Disorder does not mix the two bands. Each site holds Cd with probability $x$ and Hg with probability $1-x$, independently of all other sites. The hopping between sites is the same for every pair of occupants, and it does not depend on $x$.

Consider one band first and leave out its label. Let $n_i=1$ if site $i$ holds Cd and $n_i=0$ if it holds Hg. The site energy is
\begin{equation}
e_i=m(x)+v_i,\qquad v_i=\Delta\,(n_i-x),
\label{eq:site}
\end{equation}
where $m(x)$ is the mean level and $\Delta$ is the energy on a Cd site minus that on a Hg site in the same alloy. I take $\Delta$ to be independent of $x$. The virtual crystal has the energy $m(x)$ on every site. Its Hamiltonian $H_0$ is periodic, and the remainder $V=\sum_i v_i|i\rangle\langle i|$ contains all the disorder.

The fluctuation takes the value $(1-x)\Delta$ with probability $x$ and $-x\Delta$ with probability $1-x$. Its mean is therefore zero, and its variance is
\begin{equation}
s^2=x(1-x)^2\Delta^2+(1-x)x^2\Delta^2=x(1-x)\Delta^2 .
\label{eq:variance}
\end{equation}
Since different sites are independent,
\begin{equation}
\langle v_iv_j\rangle=s^2\,\delta_{ij}.
\label{eq:corr}
\end{equation}

\textbf{The averaged propagator.} From here on I measure energies of this band from $m(x)$. Define $G(z)=(z-H_0-V)^{-1}$ and $G_0(z)=(z-H_0)^{-1}$. Expansion in $V$ and averaging over the occupations give
\begin{equation}
\langle G\rangle=G_0+G_0\langle V\rangle G_0+G_0\langle VG_0V\rangle G_0+\dots
\label{eq:series}
\end{equation}
The second term vanishes because $\langle V\rangle=0$. The self-energy $\Sigma$ is defined by $\langle G\rangle=(z-H_0-\Sigma)^{-1}$, whose expansion begins with $G_0+G_0\Sigma G_0$. Comparison at second order in $V$ yields $\Sigma=\langle VG_0V\rangle$. Its matrix elements follow from (\ref{eq:corr}):
\begin{equation}
\Sigma_{ij}(z)=\langle v_iv_j\rangle\,\langle i|G_0(z)|j\rangle=s^2 g(z)\,\delta_{ij}.
\label{eq:sigma}
\end{equation}
The function $g$ is the site-diagonal element of $G_0$, which is the same on every site because the virtual crystal is periodic. A Bloch state has weight $1/N$ on each site, so
\begin{equation}
g(z)=\frac1N\sum_k\frac{1}{z-\varepsilon_k}=\int\frac{\rho(\varepsilon)}{z-\varepsilon}\,d\varepsilon ,
\label{eq:g}
\end{equation}
where $\rho$ is the density of states per site, normalised to one. I keep the self-energy at second order throughout. By the band edge of the alloy I mean the edge of the spectrum that this self-energy produces.

Equation (\ref{eq:sigma}) has a plain reading in terms of level repulsion. The matrix element of $V$ between Bloch states $k$ and $q$ is a sum over sites of $v_i/N$ times a phase factor. With (\ref{eq:corr}) its mean square is $N s^2/N^2=s^2/N$. The second-order shift of state $k$ is then the sum of $(s^2/N)/(\varepsilon_k-\varepsilon_q)$ over the other states $q$. For the lowest state every denominator with $\varepsilon_q>\varepsilon_k$ is negative, and the state is pushed down. For the highest state the signs are reversed, and it is pushed up.

\textbf{The semi-elliptic band.} Now let the density of states be
\begin{equation}
\rho(\varepsilon)=\frac{2}{\pi W^2}\sqrt{W^2-\varepsilon^2},\qquad |\varepsilon|\le W,
\label{eq:rho}
\end{equation}
with half-width $W$. To find $g$ at and below the band bottom, set $z=-W\cosh u$ with $u\ge0$, and $\varepsilon=W\cos\theta$. Then $\rho\,d\varepsilon$ becomes $(2/\pi)\sin^2\theta\,d\theta$ on $0\le\theta\le\pi$, and
\begin{equation}
g=-\frac{2}{\pi W}\int_0^\pi\frac{\sin^2\theta}{\cosh u+\cos\theta}\,d\theta .
\label{eq:gint}
\end{equation}
Division of the integrand gives
\begin{equation}
\frac{\sin^2\theta}{\cosh u+\cos\theta}=\cosh u-\cos\theta-\frac{\sinh^2u}{\cosh u+\cos\theta}.
\label{eq:division}
\end{equation}
For $u>0$ the standard integral $\int_0^\pi d\theta/(\cosh u+\cos\theta)=\pi/\sinh u$ applies, and the three terms sum to $\pi(\cosh u-\sinh u)=\pi e^{-u}$. At $u=0$ the last term is absent and the result is $\pi$, which agrees with the same formula. Hence
\begin{equation}
g(-W\cosh u)=-\frac{2}{W}\,e^{-u},\qquad g(-W)=-\frac2W .
\label{eq:gresult}
\end{equation}
Since $\rho$ is even, $g(-z)=-g(z)$, and the value at the band top is $g(W)=+2/W$. Both edge values are real.

\textbf{The shift of the edge.} A Bloch state of the virtual crystal with energy $\varepsilon_k$ moves to a solution of
\begin{equation}
E-s^2g(E)=\varepsilon_k .
\label{eq:pole}
\end{equation}
Below the band, $g'(E)=-\int\rho/(E-\varepsilon)^2\,d\varepsilon$ is negative, so the left side rises with $E$. The lowest solution therefore belongs to the lowest band energy, $\varepsilon_k=-W$. Below that solution the left side is less than $-W$, where the virtual crystal has no state, and the averaged spectrum ends there.

Write the edge as $E=-W-d$ with $d=W(\cosh u-1)$, and put $y=e^{-u}$. Equation (\ref{eq:pole}) with (\ref{eq:gresult}) becomes
\begin{equation}
d=W(\cosh u-1)=\frac{2s^2}{W}\,y .
\label{eq:edge1}
\end{equation}
Multiply the second equality by $2y/W$ and use $2y\cosh u=1+y^2$. This gives
\begin{equation}
(1-y)^2=\frac{4s^2}{W^2}\,y^2 .
\label{eq:edge2}
\end{equation}
Since $0<y\le1$, the positive root applies on both sides, with $s\ge0$: $1-y=2sy/W$. Thus $y=W/(W+2s)$, and
\begin{equation}
d=\frac{2s^2}{W+2s}.
\label{eq:bare}
\end{equation}
To leading order in $s/W$ the conduction-band bottom falls by
\begin{equation}
d\simeq\frac{2s^2}{W}=x(1-x)\,\frac{2\Delta^2}{W},
\label{eq:leading}
\end{equation}
which is the same as inserting the unshifted edge into the self-energy: the shift is $s^2g(-W)=x(1-x)\Delta^2g(-W)$.

\textbf{A check with a self-consistent self-energy.} In (\ref{eq:bare}) the self-energy contains the propagator of the virtual crystal, whose edge is not that of the alloy. One can instead put the averaged site-diagonal propagator $\gamma$ into the self-energy, so that $\Sigma=s^2\gamma$ and
\begin{equation}
\gamma(z)=g\bigl(z-s^2\gamma(z)\bigr).
\label{eq:scba}
\end{equation}
From (\ref{eq:gresult}), $W^2g^2/4=y^2$ and $zg=2y\cosh u=1+y^2$. The function $g$ therefore satisfies
\begin{equation}
\frac{W^2}{4}\,g^2-zg+1=0 .
\label{eq:quad}
\end{equation}
By analytic continuation this holds for all $z$ off the band. Replace $z$ by $z-s^2\gamma$ and $g$ by $\gamma$:
\begin{equation}
\frac{W^2+4s^2}{4}\,\gamma^2-z\gamma+1=0 .
\label{eq:quad2}
\end{equation}
This is equation (\ref{eq:quad}) with a new half-width. The averaged propagator must fall off as $1/z$ at large $|z|$, which selects the same root as for $g$. The averaged band is thus again semi-elliptic, with
\begin{equation}
W'=\sqrt{W^2+4s^2},\qquad W'-W=\frac{4s^2}{W'+W}.
\label{eq:wprime}
\end{equation}
For small $s/W$ the edge shift is again $2s^2/W$. The leading coefficient does not depend on which of the two propagators is used.

At finite $s$ the three expressions are ordered. Since $W<W'<W+2s$, the denominators give
\begin{equation}
\frac{2s^2}{W+2s}<\frac{4s^2}{W'+W}<\frac{2s^2}{W}.
\label{eq:order}
\end{equation}
The leading formula exceeds (\ref{eq:bare}) by the factor $1+2s/W$, which tells you how much the choice of treatment matters for given parameters.

\textbf{The gap.} Restore the band labels $c$ and $v$. The conduction edge is the bottom of its band and moves down by $2x(1-x)\Delta_c^2/W_c$. The valence edge is the top of its band, where $g=+2/W_v$, and moves up by $2x(1-x)\Delta_v^2/W_v$. Hence
\begin{equation}
E_g=m_c-m_v-W_c-W_v-x(1-x)\left(\frac{2\Delta_c^2}{W_c}+\frac{2\Delta_v^2}{W_v}\right).
\label{eq:gap}
\end{equation}
I assume that $m_c-m_v$ is at most quadratic in $x$. The virtual-crystal gap is then a straight line minus $b_i\,x(1-x)$, and this defines $b_i$. The disorder term vanishes at $x=0$ and $x=1$, so the straight line joins the gaps of the two compounds. Comparison with (\ref{eq:bowing}) gives the result:
\begin{equation}
b=b_i+b_{\rm dis},\qquad b_{\rm dis}=\frac{2\Delta_c^2}{W_c}+\frac{2\Delta_v^2}{W_v}.
\label{eq:result}
\end{equation}

The two parts add without double counting, because $b_i$ comes from $H_0$ alone and $V$ has zero mean. The disorder part is never negative, whichever cation has the deeper level, since the steps enter squared. Both parts multiply the same factor $x(1-x)$. A measured curve $E_g(x)$ that follows (\ref{eq:bowing}) therefore fixes their sum, and you need separate knowledge of the mean levels, or of the steps and widths, to split it.

\textbf{Relation to the dielectric form.} Suppose that both level steps are proportional to the electronegativity energy, $\Delta_c=\lambda_cC$ and $\Delta_v=\lambda_vC$, with pure numbers $\lambda_c$ and $\lambda_v$. Equation (\ref{eq:result}) becomes
\begin{equation}
b_{\rm dis}=\frac{C^2}{A},\qquad \frac1A=\frac{2\lambda_c^2}{W_c}+\frac{2\lambda_v^2}{W_v}.
\label{eq:A}
\end{equation}
This is the form (\ref{eq:vvb}). The square arises because the first-order term averages to zero, and $A$ is a bandwidth energy because $g$ at the edge is an inverse bandwidth. The derivation supports the form of the extrinsic term. It does not fix the numbers $\lambda_c$ and $\lambda_v$, which have to come from a model of the orbitals.

\textbf{How much the band shape matters.} The factor 2 in $2\Delta^2/W$ belongs to the semi-ellipse. Take any density of states with mean energy zero and bottom at $-W$, and let $a=\varepsilon+W$ be the energy above the bottom. If the band average $\langle1/a\rangle$ is finite, the leading downward shift is $s^2\langle1/a\rangle$. The Cauchy--Schwarz inequality gives $1\le\langle a\rangle\langle1/a\rangle$, and $\langle a\rangle=W$, so
\begin{equation}
s^2\left\langle\frac1a\right\rangle\ge\frac{s^2}{W}.
\label{eq:bound}
\end{equation}
The semi-ellipse gives twice this lower bound. A different band shape changes the coefficient but cannot bring it below half the value used here, for the same distance $W$ between the band's mean energy and its edge.

\textbf{An illustration.} Consider a model alloy of the Hg$_{1-x}$Cd$_x$Te kind at $x=0.3$. All four band parameters are assumed: an $s$-level step $\Delta_c=0.8$ eV, a conduction half-width $W_c=4$ eV, a valence step $\Delta_v=0.2$ eV and a valence half-width $W_v=2.5$ eV. The root-mean-square fluctuations from (\ref{eq:variance}) are $s_c=0.367$ eV and $s_v=0.0917$ eV. The edge shifts in meV, each directed into the gap, are as follows.

\begin{center}
\begin{tabular}{lccc}
Treatment & conduction & valence & gap lowering\\
\hline
Leading order, $2s^2/W$ & 67.2 & 6.72 & 73.9\\
Self-consistent, $W'-W$ & 66.6 & 6.71 & 73.4\\
Virtual-crystal propagator, $2s^2/(W+2s)$ & 56.8 & 6.26 & 63.1
\end{tabular}
\end{center}

The rows stand in the order required by (\ref{eq:order}). For the conduction band the factor between the first and the last row is $1+2s_c/W_c=1.18$.

The disorder bowing from (\ref{eq:result}) is
\begin{equation}
b_{\rm dis}=0.320\ \mathrm{eV}+0.0320\ \mathrm{eV}=0.352\ \mathrm{eV},
\label{eq:number}
\end{equation}
with the conduction term first. The $s$-level disorder supplies 90.9 \% of it. If you choose $C=\Delta_c$, so that $\lambda_c=1$ and $\lambda_v=\Delta_v/\Delta_c$, equation (\ref{eq:A}) gives $A=1.82$ eV. In leading order the gap of this model lies 73.9 meV below its virtual-crystal value at the chosen composition.